# Bending length of a nitride oxidation mask on a pad oxide: verification in Python

```python
# Result under test: a thin nitride mask on a spring-like pad oxide has bending
# length L = (4 D/k)^(1/4), so doubling its thickness multiplies L by 2^(3/4).
# D: plane-strain bending rigidity of the mask; k: pad stiffness per area.
# Lengths are in nm, moduli and stresses in GPa, forces per width in GPa nm.
# Layered plane-strain elasticity checks D, k and the range of validity.
# Material values are rough typical values for a local-oxidation mask.
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve

nitride = (250.0, 0.25)   # Young modulus, Poisson ratio
oxide = (70.0, 0.17)
silicon = (160.0, 0.25)   # isotropic approximation
pad = 20.0
thicknesses = (100.0, 200.0)
lift = 0.5
STRESS_UNIT = 100.0       # GPa, keeps matrix entries near one


def moduli(material):
    young, nu = material
    shear = young / (2 * (1 + nu))
    lame = young * nu / ((1 + nu) * (1 - 2 * nu))
    return shear, lame, lame + 2 * shear, young / (1 - nu**2)


def rigidity(h):
    return moduli(nitride)[3] * h**3 / 12


def bending_length(h, foundation):
    return (4 * rigidity(h) / foundation) ** 0.25


def state_matrix(material):
    # State: q*u, q*v, normal traction, shear traction; variable: q*y, y up.
    # u and shear vary as sin(qx), v and normal traction as cos(qx).
    shear, lame, confined, _ = moduli(material)
    g, lam, m = (value / STRESS_UNIT for value in (shear, lame, confined))
    return np.array([[0, 1, 0, 1 / g],
                     [-lam / m, 0, 1 / m, 0],
                     [0, 0, 0, -1],
                     [m - lam**2 / m, 0, lam / m, 0]])


def half_space_basis(material):
    # The two states that decay downwards, away from the surface.
    matrix = state_matrix(material) + np.eye(4)
    return np.linalg.svd(matrix @ matrix)[0][:, :2]


def plate_flexibility(h, q):
    # Mean face deflection per unit pressure for a free elastic strip.
    transfer = expm(state_matrix(nitride) * q * h)
    bottom = np.linalg.solve(transfer[2:, :2], [-1 / STRESS_UNIT, 0])
    top = transfer[:, :2] @ bottom
    return -(bottom[1] + top[1]) / (2 * q)


def film_compliance(material, t, q):
    # Bonded film on a rigid base; its top face cannot slide.
    transfer = expm(state_matrix(material) * q * t)
    base = np.array([0, 0, 1, -transfer[0, 2] / transfer[0, 3]])
    top = transfer @ base
    return top[1] / (q * top[2] * STRESS_UNIT)


def half_space_compliance(material, q):
    basis = half_space_basis(material)
    weights = np.linalg.solve(basis[2:], [1 / STRESS_UNIT, 0])
    return (basis[1] @ weights) / q


def layered_length(h, pad_factor=1.0, substrate_factor=1.0):
    # Line load divided by twice the peak pressure on the pad.
    film = (oxide[0] * pad_factor, oxide[1])
    substrate = (silicon[0] * substrate_factor, silicon[1])
    mask_matrix, pad_matrix = state_matrix(nitride), state_matrix(film)
    basis = half_space_basis(substrate)
    log_q = np.linspace(np.log(1e-6 / h), np.log(20 / h), 401)
    transmitted = []
    for q in np.exp(log_q):
        interface = expm(pad_matrix * q * pad) @ basis
        top = expm(mask_matrix * q * h) @ interface
        weights = np.linalg.solve(top[2:], [-1, 0])
        transmitted.append(-(interface[2] @ weights))
    integrand = np.exp(log_q) * np.array(transmitted)
    step = log_q[1] - log_q[0]
    integral = step * (integrand.sum() - (integrand[0] + integrand[-1]) / 2)
    return np.pi / (2 * integral)


def minimized_beam(h, foundation):
    # Minimize the discretized energy with only the edge deflection fixed.
    dx, count = 0.5, 3001
    curvature = diags([1, -2, 1], [0, 1, 2], shape=(count - 2, count)) / dx**2
    weights = np.full(count, dx)
    weights[[0, -1]] = dx / 2
    stiffness = (rigidity(h) * dx * curvature.T @ curvature
                 + diags(foundation * weights)).tocsc()
    w = np.empty(count)
    w[0] = lift
    right = -stiffness[1:, 0].toarray().ravel() * lift
    w[1:] = spsolve(stiffness[1:, 1:], right)
    i = np.flatnonzero(w < 0)[0]
    zero = dx * (i - 1 + w[i - 1] / (w[i - 1] - w[i]))
    force = (stiffness @ w)[0]
    stress = moduli(nitride)[3] * h / 2 * np.max(np.abs(curvature @ w))
    return 2 * zero / np.pi, force, stress


shear_o, lame_o, confined_o, _ = moduli(oxide)
plane_n, plane_s = moduli(nitride)[3], moduli(silicon)[3]
k = confined_o / pad
lengths = [bending_length(h, k) for h in thicknesses]
ratio = lengths[1] / lengths[0]

# Beam solution against direct energy minimization.
numeric = [minimized_beam(h, k) for h in thicknesses]
forces = [k * length * lift / 2 for length in lengths]
stresses = [plane_n * h / 2 * np.sqrt(2) * np.exp(-np.pi / 4) * lift / length**2
            for h, length in zip(thicknesses, lengths)]
for result, length, force, stress in zip(numeric, lengths, forces, stresses):
    assert np.allclose(result, (length, force, stress), rtol=2e-3)
numeric_ratio = numeric[1][0] / numeric[0][0]
assert abs(numeric_ratio - 2**0.75) < 2e-3

# Plate rigidity, confined pad and half-space from layered elasticity.
for h in thicknesses:
    q = 0.05 / h
    assert abs(plate_flexibility(h, q) * rigidity(h) * q**4 - 1) < 0.005
assert abs(film_compliance(oxide, pad, 0.02 / pad) * k - 1) < 0.005
q = 1 / lengths[0]
silicon_compliance = 2 / (plane_s * q)
assert abs(half_space_compliance(silicon, q) / silicon_compliance - 1) < 1e-6

# A nearly incompressible film tests the law used for sideways drainage.
soft_volume = (70.0, 0.5 - 1e-8)
q_film = 0.05 / pad
film_law = q_film**2 * pad**3 / (12 * moduli(soft_volume)[0])
assert abs(film_compliance(soft_volume, pad, q_film) / film_law - 1) < 0.01

# Layered elasticity: approach to the thin-beam limit and the real stack.
factors = (1.0, 1e-2, 1e-3, 1e-5)
layered = [[layered_length(h, factor) for h in thicknesses] for factor in factors]
layered_ratios = [pair[1] / pair[0] for pair in layered]
soft_lengths = [bending_length(h, k * factors[-1]) for h in thicknesses]
# The remaining finite-thickness correction is of order (h/L)^2, below 1%.
assert np.allclose(layered[-1], soft_lengths, rtol=0.02)
assert abs(layered_ratios[-1] - 2**0.75) < 0.015
assert 2**0.75 < layered_ratios[0] < 2
rigid = [layered_length(h, substrate_factor=1e4) for h in thicknesses]

# Other neglected effects, using rough process values.
tension_stress = 1.0
viscosity_si = 1e14
viscosity = viscosity_si / constants.giga
D = rigidity(thicknesses[0])
roots = np.roots([D, 0, -tension_stress * thicknesses[0], 0, k])
tension_length = 1 / np.min(roots.real[roots.real > 0])
free_roots = np.roots([D, 0, 0, 0, k])
assert abs(1 / np.min(free_roots.real[free_roots.real > 0]) / lengths[0] - 1) < 1e-6
bulk_o = lame_o + 2 * shear_o / 3
relaxed = [bending_length(h, bulk_o / pad) for h in thicknesses]
maxwell_time = viscosity / shear_o
drain_time = 12 * viscosity * lengths[0]**6 / (D * pad**3)
to_angstrom = constants.nano / constants.angstrom

print("Inputs (rough typical material values)")
for name, material in (("nitride", nitride), ("oxide", oxide), ("silicon", silicon)):
    print(f"{name}: Young modulus {material[0]:.0f} GPa, Poisson ratio {material[1]:.2f}")
print(f"pad thickness: {pad:.0f} nm; edge lift: {lift:.1f} nm")
print(f"nitride plane-strain modulus: {plane_n:.1f} GPa")
print(f"oxide confined modulus: {confined_o:.1f} GPa")
print(f"pad stiffness k: {k:.3f} GPa/nm")
print("Beam model")
for i, h in enumerate(thicknesses):
    print(f"mask {h:.0f} nm: rigidity D = {rigidity(h):.4e} GPa nm^3")
    print(f"  bending length L = {lengths[i]:.2f} nm = {lengths[i]*to_angstrom:.1f} angstrom")
    print(f"  length from energy minimization = {numeric[i][0]:.2f} nm")
    print(f"  first zero of deflection = {np.pi*lengths[i]/2:.1f} nm")
    print(f"  edge force per width = {forces[i]:.2f} GPa nm")
    print(f"  largest fibre stress = {stresses[i]:.3f} GPa")
    print(f"  L/h = {lengths[i]/h:.3f} (dimensionless)")
print(f"pad stress at edge: {k*lift:.3f} GPa")
print(f"length ratio, formula: {ratio:.4f} (dimensionless)")
print(f"length ratio, energy minimization: {numeric_ratio:.4f} (dimensionless)")
print("Layered elasticity: effective lengths for 100 and 200 nm masks")
for factor, pair, value in zip(factors, layered, layered_ratios):
    print(f"pad moduli x {factor:.0e}: {pair[0]:.1f}, {pair[1]:.1f} nm; ratio {value:.4f}")
print(f"real pad, rigid silicon: {rigid[0]:.1f}, {rigid[1]:.1f} nm; ratio {rigid[1]/rigid[0]:.4f}")
print("Neglected effects for the 100 nm mask")
flex_ratio = plate_flexibility(thicknesses[0], q) * D * q**4
print(f"elastic-strip/thin-plate flexibility at q=1/L: {flex_ratio:.3f} (dimensionless)")
print(f"pad compliance: {1/k:.4f} nm/GPa")
print(f"silicon compliance at q=1/L: {silicon_compliance:.4f} nm/GPa")
print(f"silicon/pad compliance ratio: {silicon_compliance*k:.2f} (dimensionless)")
print(f"mask tension taken: {tension_stress:.1f} GPa")
print(f"change of decay length by tension: {100*(tension_length/lengths[0]-1):.2f} percent")
print(f"oxide viscosity taken near 1000 C: {viscosity_si:.0e} Pa s (rough)")
print(f"oxide Maxwell time: {maxwell_time:.0f} s")
print(f"oxide bulk modulus: {bulk_o:.1f} GPa")
print(f"L after shear relaxation: {relaxed[0]:.1f}, {relaxed[1]:.1f} nm")
print(f"ratio after shear relaxation: {relaxed[1]/relaxed[0]:.4f} (dimensionless)")
print(f"sideways drainage time: {drain_time:.2e} s")
print(f"drainage time / one hour: {drain_time/constants.hour:.0f} (dimensionless)")
print("no test failed")
```

Running it gives:

```
Inputs (rough typical material values)
nitride: Young modulus 250 GPa, Poisson ratio 0.25
oxide: Young modulus 70 GPa, Poisson ratio 0.17
silicon: Young modulus 160 GPa, Poisson ratio 0.25
pad thickness: 20 nm; edge lift: 0.5 nm
nitride plane-strain modulus: 266.7 GPa
oxide confined modulus: 75.2 GPa
pad stiffness k: 3.762 GPa/nm
Beam model
mask 100 nm: rigidity D = 2.2222e+07 GPa nm^3
  bending length L = 69.72 nm = 697.2 angstrom
  length from energy minimization = 69.72 nm
  first zero of deflection = 109.5 nm
  edge force per width = 65.57 GPa nm
  largest fibre stress = 0.884 GPa
  L/h = 0.697 (dimensionless)
mask 200 nm: rigidity D = 1.7778e+08 GPa nm^3
  bending length L = 117.25 nm = 1172.5 angstrom
  length from energy minimization = 117.26 nm
  first zero of deflection = 184.2 nm
  edge force per width = 110.28 GPa nm
  largest fibre stress = 0.625 GPa
  L/h = 0.586 (dimensionless)
pad stress at edge: 1.881 GPa
length ratio, formula: 1.6818 (dimensionless)
length ratio, energy minimization: 1.6818 (dimensionless)
Layered elasticity: effective lengths for 100 and 200 nm masks
pad moduli x 1e+00: 89.9, 175.2 nm; ratio 1.9494
pad moduli x 1e-02: 216.9, 366.6 nm; ratio 1.6906
pad moduli x 1e-03: 388.0, 651.4 nm; ratio 1.6789
pad moduli x 1e-05: 1238.0, 2081.0 nm; ratio 1.6810
real pad, rigid silicon: 74.2, 137.1 nm; ratio 1.8489
Neglected effects for the 100 nm mask
elastic-strip/thin-plate flexibility at q=1/L: 1.452 (dimensionless)
pad compliance: 0.2658 nm/GPa
silicon compliance at q=1/L: 0.8170 nm/GPa
silicon/pad compliance ratio: 3.07 (dimensionless)
mask tension taken: 1.0 GPa
change of decay length by tension: -0.27 percent
oxide viscosity taken near 1000 C: 1e+14 Pa s (rough)
oxide Maxwell time: 3343 s
oxide bulk modulus: 35.4 GPa
L after shear relaxation: 84.2, 141.6 nm
ratio after shear relaxation: 1.6818 (dimensionless)
sideways drainage time: 7.75e+05 s
drainage time / one hour: 215 (dimensionless)
no test failed
```
